**Kubelka-Munk absorptance of a thick white paint layer**

The program tests the result $A=\sqrt{y^2+2y}-y$ with $y=K/S$, which tends to $\sqrt{2K/S}$ for weak absorption. Here $A$ is the absorptance of a thick, diffusely lit layer without surface reflection, and $K$ and $S$ are its absorption and backscattering rates per unit depth. It asserts agreement of the thick and finite-layer formulas with a matrix-exponential solution of the two-flux equations, including the limit $KL$ for a thin coat of thickness $L$. It also asserts agreement with a random walk, with integrals over the path-length distribution and, within 2 percent, with discrete-ordinate radiative transfer for diffuse light. Fresnel integrals confirm the relation between the outer and inner surface reflectances. The output shows 1.404 percent absorptance at $K/S=10^{-4}$, and 3.10 percent at the same $K$ and $S$ when the scattering medium itself has index 1.5 and a smooth surface. A 400 µm coat of the example paint on a black backing absorbs 0.72 percent and transmits 1.00 percent. In full sun the thick layer takes up 14.0 W/m² without surface reflection and 31.0 W/m² with it, against a modelled cooling power of 95.3 W/m².

## Program and output

```python
"""
Result under test: a thick, diffusely lit Kubelka-Munk paint layer without
surface reflection absorbs A = sqrt(y^2 + 2 y) - y, y = K/S, which tends to
sqrt(2 K/S) for weak absorption. A thin layer absorbs K*L instead.
K, S : absorption and backscattering rates of diffuse flux per depth (1/um)
L    : layer thickness (um);  R, T : reflectance and transmittance
mu_a, mu_s' : absorption and reduced scattering coefficients of the medium,
              with K = 2 mu_a and S = (3/4) mu_s'
Path lengths s are summed vertical travel, as counted by the two-flux model.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import i0e, i1e


def thick_absorptance(y):
    return np.sqrt(y * y + 2 * y) - y


def solve_layer(K, S, L, r_ext=0.0, r_int=0.0):
    """Two-flux equations over a black backing, by matrix exponential."""
    M = expm(L * np.array([[-(K + S), S], [-S, K + S]]))
    ratio = -M[1, 0] / M[1, 1]              # upward / downward flux at top
    down = (1 - r_ext) / (1 - r_int * ratio)
    up = ratio * down
    return r_ext + (1 - r_int) * up, M[0, 0] * down + M[0, 1] * up


def layer_formula(K, S, L):
    a = 1 + K / S
    b = np.sqrt((K / S) ** 2 + 2 * K / S)
    X = b * S * L
    R = 1 / (a + b / np.tanh(X))
    T = b / (a * np.sinh(X) + b * np.cosh(X))
    return R, T


def log_integral(g, low=np.exp(-20.0), high=np.exp(45.0)):
    """Integral of g(x) dx on a logarithmic scale, in short segments."""
    edges = np.linspace(np.log(low), np.log(high), 19)
    return sum(quad(lambda u: g(np.exp(u)) * np.exp(u), p, q,
                    epsabs=1e-13, epsrel=1e-10, limit=200)[0]
               for p, q in zip(edges[:-1], edges[1:]))


def path_density(x):
    """Density of x = S*s for light returned by a lossless thick layer."""
    return i1e(x) / x


def path_survival(x):
    return i0e(x) + i1e(x)


def random_walk_paths(n, cap, rng):
    """Flights of mean length 1/S, reversed at each event; S = 1."""
    depth, down = np.zeros(n), np.zeros(n)
    finished = []
    while depth.size:
        step = rng.standard_exponential(depth.size)
        down = down + step
        depth = depth + step - rng.standard_exponential(depth.size)
        done = (depth < 0) | (2 * down > cap)
        if done.any():
            finished.append(2 * down[done])
            depth, down = depth[~done], down[~done]
    return np.concatenate(finished)


def transport_absorptance(mua_over_musp, g=0.0, n=32):
    """Semi-infinite medium by discrete ordinates, phase 1 + 3 g mu mu'.
    Returns diffuse absorptance, near-normal absorptance, and that cosine."""
    mus = 1 / (1 - g)                        # so that mu_s' = 1
    albedo = mus / (mus + mua_over_musp)
    x, w = np.polynomial.legendre.leggauss(n)
    x, w = (x + 1) / 2, w / 2
    mu, ww = np.concatenate([x, -x]), np.concatenate([w, w])
    kernel = albedo / 2 * (1 + 3 * g * np.outer(mu, mu)) * ww[None, :]
    values, vectors = np.linalg.eig((kernel - np.eye(2 * n)) / mu[:, None])
    assert np.max(np.abs(np.imag(values))) < 1e-8
    modes = np.real(vectors[:, np.real(values) < 0])
    assert modes.shape[1] == n
    result = []
    beam = np.zeros(n)
    beam[-1] = 1.0
    for incident in (np.ones(n), beam):
        outgoing = modes[n:] @ np.linalg.solve(modes[:n], incident)
        result.append(1 - np.sum(w * x * outgoing) / np.sum(w * x * incident))
    return result[0], result[1], x[-1]


def fresnel(mu, m):
    """Unpolarized reflectance; m = index beyond / index before surface."""
    sin2 = (1 - mu * mu) / m ** 2
    if sin2 >= 1:
        return 1.0
    c = np.sqrt(1 - sin2)
    rs = (mu - m * c) / (mu + m * c)
    rp = (m * mu - c) / (m * mu + c)
    return (rs * rs + rp * rp) / 2


def planck_exitance(lam, temp):
    z = const.h * const.c / (lam * const.k * temp)
    if z > 600:
        return 0.0
    return 2 * np.pi * const.h * const.c ** 2 / lam ** 5 / np.expm1(z)


# Example inputs: round values in the rough regime of a thick cooling paint
S, K, L = 0.2, 2e-5, 400.0
sun, n_binder, wavelength, pigment_fraction = 1000.0, 1.5, 0.55, 0.6
T_air, emissivity, zenith_trans = 300.0, 0.95, 0.8
y = K / S
A = thick_absorptance(y)
b = np.sqrt(y * y + 2 * y)
depth_um = 1 / (b * S)

# Thick limit and finite layers against the flux equations
for ratio in (1e-4, 1e-3, 1e-2, 0.3):
    thick = 12 / np.sqrt(ratio * ratio + 2 * ratio) / S
    assert abs(1 - solve_layer(ratio * S, S, thick)[0]
               - thick_absorptance(ratio)) < 1e-8
for thickness in (20.0, 100.0, 400.0, 1000.0, 2000.0):
    assert np.allclose(solve_layer(K, S, thickness),
                       layer_formula(K, S, thickness), atol=1e-7, rtol=0)
R_mid = solve_layer(K, S, L)[0]
slope = (solve_layer(K, S, L + 1)[0] - solve_layer(K, S, L - 1)[0]) / 2
balance = S * (1 - R_mid) ** 2 - 2 * K * R_mid
assert abs(slope / balance - 1) < 1e-3

# Thin coats absorb K*L whatever S is; intermediate coats follow tanh
for scatter in (0.05, 0.2, 0.8):
    R_thin, T_thin = solve_layer(1e-7, scatter, 50.0)
    assert abs((1 - R_thin - T_thin) / (1e-7 * 50.0) - 1) < 5e-3
R_L, T_L = solve_layer(K, S, L)
A_L = 1 - R_L - T_L
assert abs(A_L / (b * np.tanh(b * S * L / 2)) - 1) < 0.02

# Local exponent from numerical layers
eps = 0.01
losses = [1 - solve_layer(K * f, S, 12 * depth_um)[0]
          for f in (np.exp(-eps), np.exp(eps))]
exponent = np.log(losses[1] / losses[0]) / (2 * eps)
assert abs(exponent - (1 - A) / (2 - A)) < 1e-4

# Path distribution: quadrature and an explicit random walk
A_path = log_integral(lambda x: -path_density(x) * np.expm1(-y * x))
assert abs(A_path / A - 1) < 1e-5
mean_path = log_integral(
    lambda x: x * path_density(x) * np.exp(-y * x)) / (1 - A)
assert abs(mean_path * b - 1) < 1e-5
assert abs(log_integral(path_density, low=100.0)
           / path_survival(100.0) - 1) < 1e-6
assert abs(path_survival(1e4) / np.sqrt(2 / (np.pi * 1e4)) - 1) < 1e-3
walks = random_walk_paths(200000, 1e5, np.random.default_rng(7))
loss = -np.expm1(-y * walks)
A_walk, A_error = loss.mean(), loss.std() / np.sqrt(loss.size)
assert abs(A_walk - A) < 4 * A_error and A_error < 0.03 * A
tail = path_survival(1000.0)
tail_error = np.sqrt(tail * (1 - tail) / walks.size)
tail_walk = np.mean(walks > 1000)
assert abs(tail_walk - tail) < 4 * tail_error
median_path = brentq(lambda x: path_survival(x) - 0.5, 0.1, 100)
long_light = path_survival(100.0)
long_share = log_integral(
    lambda x: -path_density(x) * np.expm1(-y * x), low=100.0) / A_path
assert long_share > 0.5 > long_light

# Radiative transfer; mu_a/mu_s' = (K/2)/(4S/3); 2 percent allows for
# terms of higher order in sqrt(K/S), which differ between the two theories
A_diffuse, A_normal, cos_normal = transport_absorptance(3 * y / 8)
A_aniso = transport_absorptance(3 * y / 8, g=0.3)[0]
assert abs(A_diffuse / A - 1) < 0.02 and abs(A_aniso / A - 1) < 0.02
A_tiny = transport_absorptance(3e-6 / 8)[0]
assert abs(A_tiny / np.sqrt(2e-6) - 1) < 0.004
assert A_normal > A_diffuse

# Smooth binder surface
r_ext = quad(lambda m: 2 * m * fresnel(m, n_binder), 0, 1)[0]
critical = np.sqrt(1 - 1 / n_binder ** 2)
r_int = (quad(lambda m: 2 * m * fresnel(m, 1 / n_binder), 0, critical)[0]
         + quad(lambda m: 2 * m * fresnel(m, 1 / n_binder), critical, 1)[0])
assert abs((1 - r_int) - (1 - r_ext) / n_binder ** 2) < 1e-6
A_surface = (1 - r_ext) * A / (1 - r_int * (1 - A))
R_num = solve_layer(K, S, 12 * depth_um, r_ext, r_int)[0]
assert abs(1 - R_num - A_surface) < 1e-7
weak = 1 - solve_layer(1e-8 * S, S, 8 / np.sqrt(2e-8) / S, r_ext, r_int)[0]
assert abs(weak / np.sqrt(2e-8) / n_binder ** 2 - 1) < 2e-3
load_surface_L = 1 - solve_layer(K, S, L, r_ext, r_int)[0]

# Cooling through the atmospheric window, paint at air temperature
total = quad(lambda u: planck_exitance(u * 1e-6, T_air) * 1e-6,
             1, 50, limit=200)[0]
total += quad(lambda u: planck_exitance(u * 1e-6, T_air) * 1e-6,
              50, 5000, limit=400)[0]
assert abs(total / (const.sigma * T_air ** 4) - 1) < 1e-4
window = quad(lambda u: planck_exitance(u * 1e-6, T_air) * 1e-6, 8, 13)[0]
sky_trans = quad(lambda m: 2 * m * zenith_trans ** (1 / m), 1e-9, 1)[0]
cooling = emissivity * window * sky_trans
y_cancel = brentq(lambda q: sun * thick_absorptance(q) - cooling, 1e-8, 1)
A_c = cooling / sun
assert abs(y_cancel / (A_c ** 2 / (2 * (1 - A_c))) - 1) < 1e-6

# Other neglected effects
load_nir = 1 - solve_layer(K, S / 4, L)[0]
A_band = 0.1 * thick_absorptance(10 * y)
assert A_band < A
kappa = (K / 2) * wavelength / (4 * np.pi) / pigment_fraction
transport_length = 3 / (4 * S)
k_length = 2 * np.pi * n_binder / wavelength * transport_length

print(f"S = {S:.2f} 1/um, K = {K:.1e} 1/um, K/S = {y:.1e}")
print(f"coat thickness = {L:.0f} um, S*L = {S * L:.0f}")
print(f"full sun = {sun:.0f} W/m2")
print("Thick layer, no surface reflection:")
for q in (1e-6, 1e-5, 1e-4, 1e-3, 1e-2):
    print(f"  K/S {q:.0e}: A = {100 * thick_absorptance(q):.3f} %, "
          f"sqrt(2K/S) = {100 * np.sqrt(2 * q):.3f} %")
print(f"A/(K/S) at the example = {A / y:.1f}")
print(f"local exponent dlnA/dlnK = {exponent:.4f}")
print(f"random-walk A = {100 * A_walk:.3f} +- {100 * A_error:.3f} %")
print(f"penetration depth = {depth_um:.1f} um")
print(f"mean path of reflected light = {mean_path / S:.1f} um")
print(f"median lossless path = {median_path / S:.2f} um")
print(f"light with path > 100/S = {100 * long_light:.2f} %")
print(f"its share of the absorption = {100 * long_share:.1f} %")
print(f"light with path > 1000/S = {100 * tail:.2f} %")
print(f"  same from random walk = {100 * tail_walk:.2f} %")
print("Black backing (unreflected = absorbed + transmitted):")
for thickness in (100.0, 400.0, 1000.0, 2000.0):
    R_i, T_i = solve_layer(K, S, thickness)
    print(f"  {thickness:.0f} um: unreflected {100 * (1 - R_i):.2f} %, "
          f"absorbed {100 * (1 - R_i - T_i):.2f} %, "
          f"transmitted {100 * T_i:.2f} %")
print(f"K*L for the {L:.0f} um coat = {100 * K * L:.2f} %")
print("Radiative transfer, thick layer:")
print(f"  diffuse light, isotropic = {100 * A_diffuse:.3f} %")
print(f"  diffuse light, g = 0.3 = {100 * A_aniso:.3f} %")
print(f"  beam at cosine {cos_normal:.4f} = {100 * A_normal:.3f} %")
print(f"Smooth surface, n = {n_binder:.1f}:")
print(f"  r_ext = {r_ext:.4f}, r_int = {r_int:.4f}")
print(f"  thick absorptance = {100 * A_surface:.2f} %")
print(f"  enhancement = {A_surface / A:.3f}, n^2 = {n_binder ** 2:.2f}")
print(f"  {L:.0f} um coat, unreflected = {100 * load_surface_L:.2f} %")
print(f"Air {T_air:.0f} K, emissivity {emissivity:.2f}, "
      f"zenith transmittance {zenith_trans:.2f}")
print(f"blackbody exitance, 8-13 um = {window:.1f} W/m2")
print(f"hemispherical sky transmittance = {sky_trans:.3f}")
print(f"cooling without sun = {cooling:.1f} W/m2")
print(f"solar load, thick, no surface = {sun * A:.1f} W/m2")
print(f"  share of cooling = {100 * sun * A / cooling:.1f} %")
print(f"solar load, thick, smooth surface = {sun * A_surface:.1f} W/m2")
print(f"  share of cooling = {100 * sun * A_surface / cooling:.1f} %")
print(f"K/S cancelling cooling, no surface = {y_cancel:.5f}")
print(f"wavelength {wavelength:.2f} um, pigment volume fraction "
      f"{pigment_fraction:.1f}")
print(f"pigment extinction index (volume average) = {kappa:.2e}")
print(f"S/4 (longer near infrared), {L:.0f} um: unreflected "
      f"{100 * load_nir:.2f} %")
print(f"same mean K/S in 10 % of sunlight: A = {100 * A_band:.3f} %")
print(f"transport length = {transport_length:.2f} um, "
      f"k*length = {k_length:.1f}")
print(f"interference scale 1/(k*length)^2 = {1 / k_length ** 2:.1e}")
print("every check passed")
```

Printed output:

```
S = 0.20 1/um, K = 2.0e-05 1/um, K/S = 1.0e-04
coat thickness = 400 um, S*L = 80
full sun = 1000 W/m2
Thick layer, no surface reflection:
  K/S 1e-06: A = 0.141 %, sqrt(2K/S) = 0.141 %
  K/S 1e-05: A = 0.446 %, sqrt(2K/S) = 0.447 %
  K/S 1e-04: A = 1.404 %, sqrt(2K/S) = 1.414 %
  K/S 1e-03: A = 4.373 %, sqrt(2K/S) = 4.472 %
  K/S 1e-02: A = 13.177 %, sqrt(2K/S) = 14.142 %
A/(K/S) at the example = 140.4
local exponent dlnA/dlnK = 0.4965
random-walk A = 1.394 +- 0.020 %
penetration depth = 353.5 um
mean path of reflected light = 353.5 um
median lossless path = 11.18 um
light with path > 100/S = 7.97 %
its share of the absorption = 95.0 %
light with path > 1000/S = 2.52 %
  same from random walk = 2.48 %
Black backing (unreflected = absorbed + transmitted):
  100 um: unreflected 4.89 %, absorbed 0.20 %, transmitted 4.69 %
  400 um: unreflected 1.72 %, absorbed 0.72 %, transmitted 1.00 %
  1000 um: unreflected 1.41 %, absorbed 1.25 %, transmitted 0.17 %
  2000 um: unreflected 1.40 %, absorbed 1.39 %, transmitted 0.01 %
K*L for the 400 um coat = 0.80 %
Radiative transfer, thick layer:
  diffuse light, isotropic = 1.404 %
  diffuse light, g = 0.3 = 1.404 %
  beam at cosine 0.9986 = 1.760 %
Smooth surface, n = 1.5:
  r_ext = 0.0918, r_int = 0.5963
  thick absorptance = 3.10 %
  enhancement = 2.204, n^2 = 2.25
  400 um coat, unreflected = 3.78 %
Air 300 K, emissivity 0.95, zenith transmittance 0.80
blackbody exitance, 8-13 um = 148.0 W/m2
hemispherical sky transmittance = 0.678
cooling without sun = 95.3 W/m2
solar load, thick, no surface = 14.0 W/m2
  share of cooling = 14.7 %
solar load, thick, smooth surface = 31.0 W/m2
  share of cooling = 32.5 %
K/S cancelling cooling, no surface = 0.00502
wavelength 0.55 um, pigment volume fraction 0.6
pigment extinction index (volume average) = 7.29e-07
S/4 (longer near infrared), 400 um: unreflected 5.27 %
same mean K/S in 10 % of sunlight: A = 0.437 %
transport length = 3.75 um, k*length = 64.3
interference scale 1/(k*length)^2 = 2.4e-04
every check passed
```
